## Rayleigh interlacing for the modes of a defective crystal

### Premises

A finite harmonic crystal has $n$ displacement coordinates collected in the real vector $u$. Its force-constant matrix $K$ is symmetric with no negative eigenvalue, and its mass matrix $M$ is diagonal and positive. The modes obey

$$K u_j=\lambda_j M u_j,\qquad \lambda_j=\omega_j^2,\qquad \lambda_1\le\lambda_2\le\dots\le\lambda_n .$$

Degenerate modes are counted separately. A defect changes the matrices to $K'=K+\Delta K$ and $M'=M+\Delta M$, which satisfy the same conditions; primes mark its modes. The rank $r$ of the defect is the dimension of the space spanned by the columns of $\Delta K$ and $\Delta M$ together. Let $\mathcal N(\lambda)$ be the number of modes with $\lambda_j<\lambda$.

### Counting modes with a quadratic form

Choose the modes so that $u_i^TMu_j=\delta_{ij}$. For $u=\sum_j c_ju_j$,

$$Q_\lambda(u)\equiv u^T(K-\lambda M)u=\sum_j(\lambda_j-\lambda)c_j^2 .$$

This form is negative on every nonzero vector in the span of the $\mathcal N(\lambda)$ modes below $\lambda$. A subspace of larger dimension shares a nonzero vector with the span of the other $n-\mathcal N(\lambda)$ modes, because the two dimensions add to more than $n$. There $Q_\lambda\ge0$. Hence $\mathcal N(\lambda)$ is the largest dimension of a subspace on which $Q_\lambda$ is negative definite.

### Effect of the defect on the count

The defect adds $u^TV_\lambda u$ to the form, with

$$V_\lambda=\Delta K-\lambda\,\Delta M .$$

Let $V_\lambda$ have $p$ positive and $q$ negative eigenvalues. Its columns lie in the space that defines $r$, so $p+q\le r$.

Take a subspace of dimension $\mathcal N(\lambda)$ on which $Q_\lambda$ is negative definite. Intersect it with the span of the eigenvectors of $V_\lambda$ whose eigenvalues are not positive, which has dimension $n-p$. The intersection has dimension at least $\mathcal N(\lambda)-p$, and $Q'_\lambda=Q_\lambda+u^TV_\lambda u$ is negative definite on it. Therefore $\mathcal N'\ge\mathcal N-p$. Exchanging host and defective crystal replaces $V_\lambda$ by $-V_\lambda$ and $p$ by $q$, which gives $\mathcal N\ge\mathcal N'-q$. Together,

$$\boxed{\;\mathcal N(\lambda)-p\le\mathcal N'(\lambda)\le\mathcal N(\lambda)+q,\qquad |\mathcal N'(\lambda)-\mathcal N(\lambda)|\le r\;}$$

### Lighter masses and stiffer springs

Suppose that no mass grows and no spring softens: $\Delta M\le0$ and $\Delta K\ge0$ as quadratic forms. For $\lambda\ge0$ the matrix $V_\lambda$ then has no negative eigenvalue, so $q=0$ and

$$\mathcal N(\lambda)-r\le\mathcal N'(\lambda)\le\mathcal N(\lambda).$$

At $\lambda=\lambda_j$ at most $j-1$ host modes lie below $\lambda$. The right-hand inequality gives $\mathcal N'(\lambda_j)\le j-1$, hence $\lambda'_j\ge\lambda_j$. At $\lambda=\lambda'_j$ the left-hand inequality gives $\mathcal N(\lambda'_j)\le j-1+r$, hence $\lambda_{j+r}\ge\lambda'_j$ when $j+r\le n$. Thus

$$\boxed{\;\lambda_j\le\lambda'_j\le\lambda_{j+r}\;}$$

where the upper bound is absent for $j>n-r$. Exchanging the two crystals gives $\lambda_{j-r}\le\lambda'_j\le\lambda_j$ for heavier masses and softer springs, with the lower bound absent for $j\le r$. Three consequences follow.

1. **Shifts.** A mode with both bounds moves by at most $r$ consecutive spacings of the host spectrum, measured in $\omega^2$. For $r=1$ the new levels interlace the old ones.
2. **Gaps.** Let the host have no level in $(a,b)$, with $a\ge0$. For $a<\lambda<\mu<b$ we have $\mathcal N(\mu)=\mathcal N(\lambda)$, so $\mathcal N'(\mu)-\mathcal N'(\lambda)\le r$ for a light or stiff defect. Letting $\lambda\to a$ and $\mu\to b$ shows that at most $r$ modes enter the gap. They rise from the band below. For a heavy or soft defect at most $r$ modes enter, and they descend from the band above.
3. **Top of the spectrum.** At most $r$ modes rise above the highest host level for a light or stiff defect, and none for a heavy or soft one.

A change of one atomic mass acts on three Cartesian coordinates, so $r=3$. Stiffening one central spring adds $\Delta k\,bb^T$ to $K$, where $b^Tu$ is the extension of the spring, so $r=1$.

### Out-of-plane and in-plane subspaces

Let a substituent in a flat sheet stay in the plane. Reflection in the plane then leaves $K$, $K'$, $M$ and $M'$ unchanged, so out-of-plane and in-plane displacements decouple, and the theorem holds in each subspace separately. A change of one mass has $r=1$ out of plane and $r=2$ in plane.

### Secular equation for rank one

Consider the out-of-plane subspace of a host with $N$ equal masses $m$. One atom, at site 0, receives the mass $m'=(1-\varepsilon)m$, so $\varepsilon>0$ means a lighter atom. With $e_0$ the unit vector of that site,

$$K-\lambda M'=(K-\lambda m)+\varepsilon\lambda m\,e_0e_0^T .$$

For $\lambda$ away from the host levels, the identity $\det(A+\gamma e_0e_0^T)=\det A\,(1+\gamma e_0^TA^{-1}e_0)$ gives

$$\det(K-\lambda M')=\det(K-\lambda m)\,f(\lambda),\qquad f(\lambda)=1+\varepsilon\lambda\sum_\ell\frac{W_\ell}{\Lambda_\ell-\lambda}.$$

Here $\Lambda_\ell$ are the distinct host levels, $d_\ell$ their multiplicities, and $W_\ell$ the diagonal element at site 0 of the projector on level $\ell$. If symmetry makes all sites equivalent, these diagonal elements are equal for all sites and sum to $d_\ell$, so $W_\ell=d_\ell/N$.

Let all $W_\ell>0$, as for equivalent sites. At a positive level the pole of $f$ removes one of the $d_\ell$ zeros of $\det(K-\lambda m)$, so $d_\ell-1$ modes stay. At $\Lambda_0=0$ the term is the constant $-\varepsilon W_0$ and there is no pole, so the translation stays at zero. The moved modes are the roots of $f$. Its derivative,

$$f'(\lambda)=\varepsilon\sum_\ell\frac{W_\ell\Lambda_\ell}{(\Lambda_\ell-\lambda)^2},$$

has the sign of $\varepsilon$. Between neighbouring positive levels $f$ therefore runs monotonically between $-\infty$ and $+\infty$ and has one root. Above the top level $f$ tends to $1-\varepsilon=m'/m>0$. For $\varepsilon>0$ it starts there from $-\infty$ and has one root; for $\varepsilon<0$ it starts from $+\infty$ and has none. Between zero and the first positive level, $f$ starts from $1-\varepsilon W_0>0$, so a root exists there for $\varepsilon<0$ and none for $\varepsilon>0$.

### Illustration: B or N in a graphene model

Take a periodic honeycomb sheet of $4\times4$ cells with $N=$ 32 atoms of mass 12 amu. One atom is replaced by B with 11 amu or N with 14 amu. The force constants are assumed unchanged by the substitution.

**Out of plane.** Let $w_i$ be the height of atom $i$. The model energy is

$$E_z=\frac{\kappa}{2}\sum_i\Big[\sum_{j\in\mathrm{nn}(i)}(w_i-w_j)\Big]^2,$$

with an assumed $\kappa=$ 1 eV/Å$^2$. Hence $K=\kappa L^2$, where $L$ has 3 on its diagonal and $-1$ between nearest neighbours. Bloch waves with phases $\theta_1,\theta_2$ per cell give the eigenvalues $3\pm|1+e^{i\theta_1}+e^{i\theta_2}|$ of $L$. For phases that are multiples of $\pi/2$ the modulus is 3 once, $\sqrt5$ six times and 1 nine times. The host levels are therefore

$$\Lambda_\ell=\frac{\kappa}{m}s_\ell^2,\qquad s_\ell=0,\;3-\sqrt5,\;2,\;4,\;3+\sqrt5,\;6,\qquad d_\ell=1,6,9,9,6,1 .$$

The table gives $\omega/(2\pi c)$ in cm$^{-1}$ for each positive level and for the one mode that leaves it.

| $s_\ell$ | $d_\ell$ | host | moved by B | moved by N |
|---|---|---|---|---|
| $3-\sqrt5$ | 6 | 115.00 | 115.91 | 113.23 |
| 2 | 9 | 301.07 | 304.70 | 294.39 |
| 4 | 9 | 602.14 | 609.51 | 589.23 |
| $3+\sqrt5$ | 6 | 788.22 | 795.09 | 778.10 |
| 6 | 1 | 903.21 | 904.60 | 901.42 |

Each moved mode, except the highest for B, lies between its old level and the next one, upward for B and downward for N. One B mode rises above the host spectrum, and no N mode does.

**In plane.** Central springs join nearest neighbours, with an assumed constant of 35 eV/Å$^2$, and second neighbours, with an assumed constant of 3.5 eV/Å$^2$. Each spring contributes half its constant times the square of the relative displacement along its line. Diagonalising the resulting matrices puts the highest host level, which is sixfold, at 1630.99 cm$^{-1}$. With B, two modes rise from it to 1640.67 cm$^{-1}$ and four stay. With N, two modes descend to 1624.04 cm$^{-1}$ and four stay.

In this model B thus sends $1+2=3$ modes above the tops of their respective host spectra, the largest number that the theorem allows for one changed mass, while N sends none.